# Hops per deposition in epitaxial growth: rate ratio times coverage: a numerical check

```python
"""
Result under test: mean hops per deposition = coverage * (h / F).
  h        total hop rate of one adatom, summed over four directions
  F        arrival rate of atoms per surface site
  coverage time-averaged number of adatoms per site
For h/F = 1e7 and coverage = 1e-5 the result is 100.
Simulations use 1/F as the unit of time. The terrace has PERIOD columns;
column 0 captures adatoms, and so does column 0 of the next terrace.
The example uses rough typical values for copper on stepped Cu(100).
"""
import math
import random
import numpy as np
from scipy import constants as const

rng = np.random.default_rng(12345)
random.seed(2468)

RATIO = 1.0e7
COVERAGE = 1.0e-5
PERIOD = 17
hops_formula = RATIO * COVERAGE

# Independent clocks: every site and every adatom has its own random events.
patch_sites = 1_000_000
patch_adatoms = round(patch_sites * COVERAGE)
window = 0.02
arrivals_per_site = rng.poisson(window, patch_sites)
arrival_count = int(arrivals_per_site.sum())
arrival_times = np.sort(rng.uniform(0.0, window, arrival_count))
hop_lists = []
for _ in range(patch_adatoms):
    times = np.cumsum(rng.exponential(1.0 / RATIO, 206_000))
    assert times[-1] > window
    hop_lists.append(times[times < window])
hop_times = np.sort(np.concatenate(hop_lists))
hops_clock = len(hop_times) / arrival_count
gaps = np.diff(np.searchsorted(hop_times, arrival_times))
gap_std = gaps.std()
gap_zero = np.mean(gaps == 0)
std_formula = math.sqrt(hops_formula * (hops_formula + 1))
zero_formula = 1.0 / (hops_formula + 1)
# Tolerances are several standard errors for about 20000 arrivals.
assert abs(hops_clock / hops_formula - 1) < 0.04
assert abs(gap_std / std_formula - 1) < 0.06
assert abs(gap_zero - zero_formula) < 0.004

# Mean square displacement of a free walk on the square lattice.
directions = rng.integers(0, 4, size=(20_000, round(hops_formula)))
walk_x = (directions == 0).sum(axis=1) - (directions == 1).sum(axis=1)
walk_y = (directions == 2).sum(axis=1) - (directions == 3).sum(axis=1)
rms_walk = math.sqrt(np.mean(walk_x**2 + walk_y**2))
assert abs(rms_walk / math.sqrt(hops_formula) - 1) < 0.03


def terrace(ratio, descent=1.0):
    """Steady coverage by column, its mean, and hops per deposition.
    descent multiplies the rate of hops down the step."""
    size = PERIOD - 1
    balance = np.zeros((size, size))
    for i in range(size):
        right = descent / 4 if i == size - 1 else 0.25
        balance[i, i] = 0.25 + right
        if i > 0:
            balance[i, i - 1] = -0.25
        if i < size - 1:
            balance[i, i + 1] = -0.25
    profile = np.linalg.solve(ratio * balance, np.ones(size))
    weights = np.ones(size)
    weights[-1] = 0.75 + descent / 4
    hops = ratio * np.dot(profile, weights) / PERIOD
    return profile, profile.sum() / PERIOD, hops


def chain_hops(descent):
    """Mean jumps before capture, from jump probabilities alone."""
    size = PERIOD - 1
    jump = np.zeros((size, size))
    for i in range(size):
        total = 0.75 + descent / 4 if i == size - 1 else 1.0
        jump[i, i] = 0.5 / total
        if i > 0:
            jump[i, i - 1] = 0.25 / total
        if i < size - 1:
            jump[i, i + 1] = 0.25 / total
    counts = np.linalg.solve(np.eye(size) - jump, np.ones(size))
    return counts.sum() / PERIOD


profile, terrace_coverage, terrace_hops = terrace(RATIO)
columns = np.arange(1, PERIOD)
hops_geometry = (PERIOD**2 - 1) / 3
assert np.allclose(profile, 2 * columns * (PERIOD - columns) / RATIO,
                   rtol=1e-9, atol=0)
assert math.isclose(terrace_coverage, hops_geometry / RATIO, rel_tol=1e-9)
assert math.isclose(chain_hops(1.0), hops_geometry, rel_tol=1e-9)


def simulate(target, rows):
    """Event-by-event deposition, hopping and capture on one terrace."""
    sites = rows * PERIOD
    atoms = []
    clock = adatom_time = life_sum = 0.0
    deposits = hops = one_way = captured = serial = 0
    met_pairs = set()
    while deposits < target:
        number = len(atoms)
        total = sites + RATIO * number
        wait = random.expovariate(total)
        clock += wait
        adatom_time += number * wait
        if random.random() * total < sites:
            deposits += 1
            column = random.randrange(PERIOD)
            if column == 0:
                captured += 1
                continue
            atom = [column, random.randrange(rows), clock, serial]
            serial += 1
            atoms.append(atom)
        else:
            index = int(random.random() * number)
            atom = atoms[index]
            hops += 1
            direction = int(random.random() * 4)
            if direction == 0:
                atom[0] += 1
                one_way += 1
            elif direction == 1:
                atom[0] -= 1
            elif direction == 2:
                atom[1] = (atom[1] + 1) % rows
            else:
                atom[1] = (atom[1] - 1) % rows
            if atom[0] == 0 or atom[0] == PERIOD:
                life_sum += clock - atom[2]
                captured += 1
                atoms[index] = atoms[-1]
                atoms.pop()
                continue
        if len(atoms) > 1:
            for other in atoms:
                if other is not atom:
                    dy = abs(other[1] - atom[1])
                    dy = min(dy, rows - dy)
                    if abs(other[0] - atom[0]) + dy <= 1:
                        low = min(atom[3], other[3])
                        met_pairs.add((low, max(atom[3], other[3])))
    return (hops / deposits, adatom_time / clock / sites,
            life_sum / captured, one_way / deposits,
            len(met_pairs) / deposits)


sim_deposits = 12_000
(sim_hops, sim_coverage, sim_life, sim_one_way,
 sim_meetings) = simulate(sim_deposits, 6000)
meeting_bound = 5 * profile.max() * (terrace_hops + 1)
# Arrival noise and the scatter of hops per adatom each give about one percent;
# the noise of the hop count at given total adatom time is far smaller.
assert abs(sim_hops / (RATIO * sim_coverage) - 1) < 0.05
assert abs(sim_hops / hops_geometry - 1) < 0.06
assert abs(sim_life * RATIO / sim_hops - 1) < 0.01
assert abs(sim_life / sim_coverage - 1) < 0.05
assert abs(4 * sim_one_way / sim_hops - 1) < 0.02
assert sim_meetings < meeting_bound

# Rough copper values, in eV, nm, seconds and kelvin.
barrier = 0.40
prefactor = 1.0e13
flux = 0.1
spacing = 0.26
extra_step_barrier = 0.10
desorption_energy = 3.0
boltzmann = const.k / const.e
hop_rate = RATIO * flux
temperature = barrier / (boltzmann * math.log(prefactor / hop_rate))
thermal = boltzmann * temperature
assert math.isclose(prefactor * math.exp(-barrier / thermal), hop_rate,
                    rel_tol=1e-9)
lifetime = COVERAGE / flux
density_cm2 = COVERAGE / (spacing * 1e-7)**2

hot = temperature + 10
hot_ratio = prefactor * math.exp(-barrier / (boltzmann * hot)) / flux
_, hot_coverage, hot_hops = terrace(hot_ratio)
assert math.isclose(hot_hops, terrace_hops, rel_tol=1e-9)

descent = math.exp(-extra_step_barrier / thermal)
step_profile, step_coverage, step_hops = terrace(RATIO, descent)
assert math.isclose(step_hops, chain_hops(descent), rel_tol=1e-9)
step_meeting_bound = 5 * step_profile.max() * (step_hops + 1)
desorption = lifetime * prefactor * math.exp(-desorption_energy / thermal)
quantum = const.h * (prefactor / 4) / (const.k * temperature)
wigner_percent = 100 * quantum**2 / 24


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


show("Hop rate / arrival rate per site", RATIO)
show("Adatom coverage", COVERAGE, "per site")
show("Hops per deposition, formula", hops_formula)
show("Hops per deposition, independent clocks", hops_clock)
show("Arrivals counted by the clocks", arrival_count)
show("Std of hops between arrivals, formula", std_formula)
show("Std of hops between arrivals, clocks", gap_std)
show("Chance of no hop between arrivals, formula", zero_formula)
show("Chance of no hop between arrivals, clocks", gap_zero)
show("Hop share of all events", hops_formula / (hops_formula + 1))
show("Answer if ratio were per direction", 4 * hops_formula)
show("Terrace period", PERIOD, "columns")
show("Terrace coverage, linear solve", terrace_coverage, "per site")
show("Terrace hops per deposition, linear solve", terrace_hops)
show("Simulated depositions", sim_deposits)
show("Simulated coverage", sim_coverage, "per site")
show("Simulated hops per deposition", sim_hops)
show("Simulated ratio times coverage", RATIO * sim_coverage)
show("Simulated hops in one direction per deposition", sim_one_way)
show("Simulated mean life times hop rate", sim_life * RATIO)
show("Hop barrier (rough)", barrier, "eV")
show("Total hop prefactor (rough)", prefactor, "1/s")
show("Flux", flux, "atoms per site per s")
show("Site spacing (rough)", spacing, "nm")
show("Temperature for the stated ratio", temperature, "K")
show("Thermal energy", thermal, "eV")
show("Hop rate of one adatom", hop_rate, "1/s")
show("Patch size", patch_sites, "sites")
show("Adatoms on patch", patch_adatoms)
show("Hops on patch", patch_adatoms * hop_rate, "1/s")
show("Arrivals on patch", patch_sites * flux, "1/s")
show("Mean adatom lifetime", lifetime, "s")
show("Adatom density", density_cm2, "1/cm2")
show("Free-walk rms distance, formula",
     math.sqrt(hops_formula) * spacing, "nm")
show("Free-walk rms distance, simulated", rms_walk * spacing, "nm")
show("Terrace width", PERIOD * spacing, "nm")
show("Events to deposit one layer on patch",
     patch_sites * (hops_formula + 1))
show("Ratio when 10 K hotter", hot_ratio)
show("Terrace coverage when 10 K hotter", hot_coverage, "per site")
show("Terrace hops per deposition when 10 K hotter", hot_hops)
show("Extra step barrier (rough)", extra_step_barrier, "eV")
show("Descent rate factor", descent)
show("Coverage with step barrier", step_coverage, "per site")
show("Hops per deposition with step barrier", step_hops)
show("Ratio times coverage with step barrier", RATIO * step_coverage)
show("Pairs that met per deposition, simulated (only five pairs)", sim_meetings)
show("Meetings per deposition, upper bound", meeting_bound)
show("Meeting bound with step barrier", step_meeting_bound)
show("Desorption energy (rough)", desorption_energy, "eV")
show("Desorption chance per adatom life", desorption)
show("Wigner tunnelling increase of hop rate", wigner_percent, "%")
print("verified")
```

Output:

```
Hop rate / arrival rate per site: 1e+07
Adatom coverage: 1e-05 per site
Hops per deposition, formula: 100
Hops per deposition, independent clocks: 100.2
Arrivals counted by the clocks: 1.998e+04
Std of hops between arrivals, formula: 100.5
Std of hops between arrivals, clocks: 101.4
Chance of no hop between arrivals, formula: 0.009901
Chance of no hop between arrivals, clocks: 0.01061
Hop share of all events: 0.9901
Answer if ratio were per direction: 400
Terrace period: 17 columns
Terrace coverage, linear solve: 9.6e-06 per site
Terrace hops per deposition, linear solve: 96
Simulated depositions: 1.2e+04
Simulated coverage: 9.475e-06 per site
Simulated hops per deposition: 95.33
Simulated ratio times coverage: 94.75
Simulated hops in one direction per deposition: 23.82
Simulated mean life times hop rate: 95.29
Hop barrier (rough): 0.4 eV
Total hop prefactor (rough): 1e+13 1/s
Flux: 0.1 atoms per site per s
Site spacing (rough): 0.26 nm
Temperature for the stated ratio: 288 K
Thermal energy: 0.02482 eV
Hop rate of one adatom: 1e+06 1/s
Patch size: 1e+06 sites
Adatoms on patch: 10
Hops on patch: 1e+07 1/s
Arrivals on patch: 1e+05 1/s
Mean adatom lifetime: 0.0001 s
Adatom density: 1.479e+10 1/cm2
Free-walk rms distance, formula: 2.6 nm
Free-walk rms distance, simulated: 2.61 nm
Terrace width: 4.42 nm
Events to deposit one layer on patch: 1.01e+08
Ratio when 10 K hotter: 1.718e+07
Terrace coverage when 10 K hotter: 5.589e-06 per site
Terrace hops per deposition when 10 K hotter: 96
Extra step barrier (rough): 0.1 eV
Descent rate factor: 0.01778
Coverage with step barrier: 2.918e-05 per site
Hops per deposition with step barrier: 285.6
Ratio times coverage with step barrier: 291.8
Pairs that met per deposition, simulated (only five pairs): 0.0004167
Meetings per deposition, upper bound: 0.006984
Meeting bound with step barrier: 0.0612
Desorption energy (rough): 3 eV
Desorption chance per adatom life: 3.162e-44
Wigner tunnelling increase of hop rate: 0.7232 %
verified
```
